# Van der Pauw's Equation in a Perpendicular Magnetic Field: verification in Python

```python
"""
Result under test: for a uniform, in-plane isotropic, simply connected film with
point contacts A, B, C, D on its edge (counterclockwise), the root rho of
    exp(-pi R1/rho) + exp(-pi R2/rho) = 1
is the longitudinal sheet resistance rho_xx/t at any perpendicular field.
R1 = (V_D - V_C)/I, current into A and out of B.
R2 = (V_A - V_D)/I, current into B and out of C.
Local law: E = rho J + hall (z x J); J is the sheet current density and
hall = R_H B/t the Hall sheet resistance.
Voltages come from finite elements for the full tensor conduction problem.
Sheet resistances are in milliohm, lengths in mm, the test current is 1 A.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

SIDE = 10.0  # mm, size scale of the coupon


class Film:
    """Irregular coupon; optional wide contacts, round hole, thickness wedge."""

    def __init__(self, n, rho, hall, half_width=0, hole=0.0, wedge=0.0):
        self.n = n
        u, v = np.meshgrid(np.linspace(0, 1, n + 1),
                           np.linspace(0, 1, n + 1), indexing="ij")
        x = SIDE * (u + 0.20 * v**2)
        y = SIDE * (v * (1 - 0.25 * u) + 0.15 * np.sin(np.pi * u))
        self.xy = np.column_stack([x.ravel(), y.ravel()])
        i, j = np.meshgrid(np.arange(n), np.arange(n), indexing="ij")
        p00 = self.node(i, j).ravel()
        p10 = self.node(i + 1, j).ravel()
        p11 = self.node(i + 1, j + 1).ravel()
        p01 = self.node(i, j + 1).ravel()
        self.centre = self.xy[np.column_stack([p00, p10, p11, p01])].mean(axis=1)
        if hole > 0:
            middle = self.xy[self.node(n // 2, n // 2)]
            keep = np.linalg.norm(self.centre - middle, axis=1) > hole
            p00, p10, p11, p01 = p00[keep], p10[keep], p11[keep], p01[keep]
            self.centre = self.centre[keep]
        self.tri = np.vstack([np.column_stack([p00, p10, p11]),
                              np.column_stack([p00, p11, p01])])
        corner = self.xy[self.tri]
        nxt, prv = np.roll(corner, -1, axis=1), np.roll(corner, 1, axis=1)
        e1, e2 = corner[:, 1] - corner[:, 0], corner[:, 2] - corner[:, 0]
        twice_area = e1[:, 0] * e2[:, 1] - e1[:, 1] * e2[:, 0]
        assert twice_area.min() > 0
        self.grad = np.stack([nxt[:, :, 1] - prv[:, :, 1],
                              prv[:, :, 0] - nxt[:, :, 0]], axis=2)
        self.grad /= twice_area[:, None, None]
        # relative thickness runs from 1-wedge at x=0 to 1+wedge at x=SIDE
        self.thick = 1 + wedge * (2 * corner[:, :, 0].mean(axis=1) / SIDE - 1)
        self.sigma = np.linalg.inv(np.array([[rho, -hall], [hall, rho]]))

        # contacts: all nodes of one contact share a single potential
        steps = np.arange(-half_width, half_width + 1)
        a, b, c, d = (round(f * n) for f in (0.2, 0.4, 0.7, 0.6))
        arcs = {"A": self.node(a + steps, 0), "B": self.node(n, b + steps),
                "C": self.node(c + steps, n), "D": self.node(0, d + steps)}
        self.contact = {k: int(arc[half_width]) for k, arc in arcs.items()}
        self.contact_length = np.mean(
            [np.linalg.norm(np.diff(self.xy[arc], axis=0), axis=1).sum()
             for arc in arcs.values()])
        label = np.arange((n + 1)**2)
        for k, arc in arcs.items():
            label[arc] = self.contact[k]
        used = np.unique(label[self.tri])
        self.dof = np.minimum(np.searchsorted(used, label), len(used) - 1)
        self.size = len(used)
        local = np.einsum("eia,ab,ejb->eij", self.grad, self.sigma, self.grad)
        local *= (0.5 * twice_area * self.thick)[:, None, None]
        t = self.dof[self.tri]
        rows = np.repeat(t, 3, axis=1).ravel()
        cols = np.tile(t, (1, 3)).ravel()
        matrix = coo_matrix((local.ravel(), (rows, cols)),
                            shape=(self.size, self.size)).tocsc()
        self.lu = splu(matrix[1:, 1:].tocsc())  # first unknown is grounded

    def node(self, i, j):
        return i * (self.n + 1) + j

    def potential(self, source, sink):
        load = np.zeros(self.size)
        load[self.dof[self.contact[source]]] += 1.0
        load[self.dof[self.contact[sink]]] -= 1.0
        return np.concatenate([[0.0], self.lu.solve(load[1:])])[self.dof]

    def transfer(self, source, sink, minus, plus):
        phi = self.potential(source, sink)
        return phi[self.contact[plus]] - phi[self.contact[minus]]

    def pair(self):
        return self.transfer("A", "B", "C", "D"), self.transfer("B", "C", "D", "A")

    def current(self):
        """Cell-averaged current density for current A to B."""
        phi = self.potential("A", "B")
        slope = np.einsum("eia,ei->ea", self.grad, phi[self.tri])
        flow = -self.thick[:, None] * (slope @ self.sigma.T)
        half = len(flow) // 2
        return 0.5 * (flow[:half] + flow[half:])


def vdp_root(r1, r2):
    assert r1 > 0 and r2 > 0
    total = r1 + r2
    return brentq(lambda s: np.exp(-np.pi * r1 / s) + np.exp(-np.pi * r2 / s) - 1,
                  0.01 * total, 100 * total, xtol=1e-13)


def pattern_change(film_1, film_2):
    """Relative rms change of J, leaving out 1.5 mm around current contacts."""
    far = np.ones(len(film_1.centre), bool)
    for k in "AB":
        spot = film_1.xy[film_1.contact[k]]
        far &= np.linalg.norm(film_1.centre - spot, axis=1) > 1.5
    j1, j2 = film_1.current()[far], film_2.current()[far]
    return np.sqrt(np.sum((j2 - j1)**2) / np.sum(j1**2))


# ---- symbolic test of the curl of the local law
X, Y, RHO, HALL = sp.symbols("x y rho hall")
JX, JY = sp.Function("jx")(X, Y), sp.Function("jy")(X, Y)
EX, EY = RHO * JX - HALL * JY, RHO * JY + HALL * JX
curl_e = sp.diff(EY, X) - sp.diff(EX, Y)
curl_j = sp.diff(JY, X) - sp.diff(JX, Y)
div_j = sp.diff(JX, X) + sp.diff(JY, Y)
assert sp.expand(curl_e - RHO * curl_j - HALL * div_j) == 0

# ---- example parameters (rough round values, pure copper film near 4 K)
thickness = 200e-9          # m
field = 9.0                 # T
resistivity_0 = 0.20e-8     # ohm m
resistivity_b = 0.23e-8     # ohm m
hall_coefficient = -5e-11   # m^3/C
rho_0 = 1e3 * resistivity_0 / thickness
rho_b = 1e3 * resistivity_b / thickness
hall_b = 1e3 * hall_coefficient * field / thickness
inverse_sigma = 1 / np.linalg.inv(np.array([[rho_b, -hall_b], [hall_b, rho_b]]))[0, 0]

# ---- half plane: path integral of E against the logarithmic formulas
a, b, c, d = 0.0, 1.0, 2.5, 4.0


def path_voltage(source, sink, start, end):
    """Potential at end minus start, along a semicircle inside the film."""
    mid, radius = 0.5 * (start + end), 0.5 * (end - start)

    def integrand(angle):
        z = mid + radius * np.exp(1j * angle)
        j = ((z - source) / abs(z - source)**2
             - (z - sink) / abs(z - sink)**2) / np.pi
        e = rho_b * j + hall_b * 1j * j
        return (np.conj(e) * 1j * radius * np.exp(1j * angle)).real
    return -quad(integrand, np.pi, 0, epsabs=1e-11, epsrel=1e-11, limit=200)[0]


half_r1 = path_voltage(a, b, c, d)
half_r2 = -path_voltage(b, c, a, d)
form_r1 = rho_b / np.pi * np.log((d - b) * (c - a) / ((d - a) * (c - b)))
form_r2 = rho_b / np.pi * np.log((d - b) * (c - a) / ((b - a) * (d - c)))
assert abs(half_r1 - form_r1) < 1e-7
# The path from a to d encloses both current contacts, so no net current crosses.
assert abs(half_r2 - form_r2) < 1e-7
assert abs(vdp_root(half_r1, half_r2) - rho_b) < 1e-6
half_diag = path_voltage(a, c, b, d)
form_diag = rho_b / np.pi * np.log((b - a) * (d - c) / ((d - a) * (c - b))) - hall_b
assert abs(half_diag - form_diag) < 1e-7

# ---- irregular coupon, point contacts
N = 120
strong = 2 * rho_b  # Hall sheet resistance of the severe test
film_0 = Film(N, rho_0, 0.0)
film_b = Film(N, rho_b, hall_b)
film_s = Film(N, rho_b, strong)
film_c = Film(N // 2, rho_b, strong)
pair_0, pair_b, pair_s = film_0.pair(), film_b.pair(), film_s.pair()
root_0, root_b, root_s = vdp_root(*pair_0), vdp_root(*pair_b), vdp_root(*pair_s)
root_c = vdp_root(*film_c.pair())
# Tolerances allow for the finite mesh, whose error falls on refinement.
assert abs(root_0 / rho_0 - 1) < 5e-3
assert abs(root_b / rho_b - 1) < 5e-3
assert abs(root_s / rho_b - 1) < 1e-2
assert abs(root_s - rho_b) < abs(root_c - rho_b)
assert abs(root_b / inverse_sigma - 1) > 0.02
for r_zero, r_field in zip(pair_0, pair_b):
    assert abs((r_field / rho_b) / (r_zero / rho_0) - 1) < 1e-2

# current pattern stays, potential does not
same_b, same_s = pattern_change(film_0, film_b), pattern_change(film_0, film_s)
phi_0 = film_0.potential("A", "B") / rho_0
phi_s = film_s.potential("A", "B") / rho_b
potential_change = np.std(phi_s - phi_0) / np.std(phi_0)
assert same_b < 0.02 and same_s < 0.02 and potential_change > 0.1

# diagonal arrangement: full Hall term on top of the longitudinal part
diag_0 = film_0.transfer("A", "C", "B", "D")
diag_b = film_b.transfer("A", "C", "B", "D")
hall_found = -(diag_b - diag_0 * rho_b / rho_0)
assert abs(hall_found / hall_b - 1) < 0.01

# voltage probe moved 20 % of the side inward from contact D
inner = film_0.node(round(0.2 * N), round(0.6 * N))
probe_0 = phi_0[inner] - phi_0[film_0.contact["C"]]
probe_s = phi_s[inner] - phi_s[film_s.contact["C"]]
probe_change = probe_s / probe_0 - 1
assert abs(probe_change) > 0.05

# hole: pattern still field independent, van der Pauw's equation fails
hole_radius = 2.0
hole_0 = Film(N, rho_b, 0.0, hole=hole_radius)
hole_s = Film(N, rho_b, strong, hole=hole_radius)
hole_pattern = pattern_change(hole_0, hole_s)
hole_error = vdp_root(*hole_0.pair()) / rho_b - 1
assert hole_pattern < 0.05 and abs(hole_error) > 0.05
for r_zero, r_field in zip(hole_0.pair(), hole_s.pair()):
    assert abs(r_field / r_zero - 1) < 0.03

# thickness wedge: pattern depends on field
wedge_pattern = pattern_change(Film(N, rho_b, 0.0, wedge=0.3),
                               Film(N, rho_b, strong, wedge=0.3))
assert wedge_pattern > 0.05
wedge_0 = vdp_root(*Film(N, rho_0, 0.0, wedge=0.05).pair())
wedge_b = vdp_root(*Film(N, rho_b, hall_b, wedge=0.05).pair())
wedge_error = (wedge_b / wedge_0) / (root_b / root_0) - 1

# wide contacts: severe case, then the example. The mesh resolves the singular
# contact ends poorly: errors near 0.2 and 0.1 percentage points, respectively.
wide_0 = vdp_root(*Film(N, rho_b, 0.0, half_width=12).pair()) / rho_b
wide_s = [vdp_root(*Film(N, rho_b, s * strong, half_width=12).pair()) / rho_b
          for s in (1, -1)]
wide_shift = [w / wide_0 - 1 for w in wide_s]
assert max(abs(w) for w in wide_shift) > 0.005
mm_film = Film(N, rho_0, 0.0, half_width=6)
mm_0 = vdp_root(*mm_film.pair()) / root_0 - 1
mm_b = [vdp_root(*Film(N, rho_b, s * hall_b, half_width=6).pair()) / root_b - 1
        for s in (1, -1)]

# ---- sizes of other neglected effects, free-electron estimates
density = 8.5e28  # 1/m^3, about one conduction electron per copper atom
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
free_path = const.hbar * k_fermi / (density * const.e**2 * resistivity_0)
orbit = const.hbar * k_fermi / (const.e * field)
omega_tau = free_path / orbit
localization = const.e**2 / (2 * np.pi**2 * const.hbar) * rho_b * 1e-3
test_current = 0.01  # A
self_field = const.mu_0 * test_current / (2 * mm_film.contact_length * 1e-3)
heating = test_current**2 * rho_b * 1e-3

print(f"film thickness {thickness*1e9:.0f} nm, field {field:.1f} T")
print(f"resistivity at 0 T {resistivity_0*1e8:.2f}, at 9 T {resistivity_b*1e8:.2f} uohm cm")
print(f"Hall coefficient {hall_coefficient:.1e} m^3/C")
print(f"sheet resistance at 0 T, input {rho_0:.3f} mohm")
print(f"sheet resistance at 9 T, input {rho_b:.3f} mohm")
print(f"Hall sheet resistance at 9 T, input {hall_b:.3f} mohm")
print(f"Hall ratio hall/rho at 9 T {hall_b/rho_b:.4f}")
print(f"1/sigma_xx of the sheet at 9 T {inverse_sigma:.3f} mohm")
for k in "ABCD":
    px, py = film_0.xy[film_0.contact[k]]
    print(f"contact {k} at x = {px:.2f} mm, y = {py:.2f} mm")
print(f"R1, R2 at 0 T: {pair_0[0]:.4f}, {pair_0[1]:.4f} mohm")
print(f"R1, R2 at 9 T: {pair_b[0]:.4f}, {pair_b[1]:.4f} mohm")
terms = [np.exp(-np.pi * r / root_b) for r in pair_b]
print(f"two exponentials at the 9 T root: {terms[0]:.4f}, {terms[1]:.4f}")
print(f"van der Pauw root at 0 T {root_0:.3f} mohm")
print(f"van der Pauw root at 9 T {root_b:.3f} mohm")
print(f"root error at 9 T {100*(root_b/rho_b-1):.3f} %")
print(f"root error, Hall ratio 2: coarse mesh {100*(root_c/rho_b-1):.3f} %")
print(f"root error, Hall ratio 2: fine mesh {100*(root_s/rho_b-1):.3f} %")
print(f"current pattern change, 0 to 9 T {100*same_b:.3f} %")
print(f"current pattern change, 0 to Hall ratio 2 {100*same_s:.3f} %")
print(f"potential change (over rho), 0 to Hall ratio 2 {100*potential_change:.0f} %")
print(f"diagonal resistance at 0 T {diag_0:.4f}, at 9 T {diag_b:.4f} mohm")
print(f"Hall sheet resistance from diagonal {hall_found:.4f} mohm")
print(f"half plane R1, R2 by path integral {half_r1:.4f}, {half_r2:.4f} mohm")
print(f"inner probe, Hall ratio 2: R1/rho changes by {100*probe_change:.0f} %")
print(f"hole of radius {hole_radius:.1f} mm: root error at 0 T {100*hole_error:.1f} %")
print(f"hole: pattern change, 0 to Hall ratio 2 {100*hole_pattern:.2f} %")
print(f"30 % wedge: pattern change, 0 to Hall ratio 2 {100*wedge_pattern:.0f} %")
print(f"5 % wedge: error of the 9 T to 0 T ratio {100*wedge_error:.3f} %")
print(f"wide contacts on this mesh, Hall ratio +2, -2: root shift from zero field "
      f"{100*wide_shift[0]:.1f}, {100*wide_shift[1]:.1f} %")
print(f"example contact length, mean {mm_film.contact_length:.2f} mm")
print(f"example contacts on this mesh: root error at 0 T {100*mm_0:.2f} %")
print(f"example contacts on this mesh: root error at +9 T, -9 T {100*mm_b[0]:.2f}, {100*mm_b[1]:.2f} %")
print(f"effective mean free path at 0 T, from film resistivity {free_path*1e9:.0f} nm")
print(f"cyclotron radius at 9 T {orbit*1e9:.0f} nm")
print(f"cyclotron frequency times scattering time {omega_tau:.2f}")
print(f"Landau oscillation damping factor, scattering only {np.exp(-np.pi/omega_tau):.1e}")
print(f"weak localization, relative size {localization:.1e}")
print(f"self-field at {test_current*1e3:.0f} mA {self_field*1e6:.1f} uT")
print(f"heating scale at {test_current*1e3:.0f} mA {heating*1e6:.2f} uW")
print("ALL CHECKS PASSED")
```

Output:

```
film thickness 200 nm, field 9.0 T
resistivity at 0 T 0.20, at 9 T 0.23 uohm cm
Hall coefficient -5.0e-11 m^3/C
sheet resistance at 0 T, input 10.000 mohm
sheet resistance at 9 T, input 11.500 mohm
Hall sheet resistance at 9 T, input -2.250 mohm
Hall ratio hall/rho at 9 T -0.1957
1/sigma_xx of the sheet at 9 T 11.940 mohm
contact A at x = 2.00 mm, y = 0.88 mm
contact B at x = 10.32 mm, y = 3.00 mm
contact C at x = 9.00 mm, y = 9.46 mm
contact D at x = 0.72 mm, y = 6.00 mm
R1, R2 at 0 T: 5.0367, 0.7325 mohm
R1, R2 at 9 T: 5.7923, 0.8424 mohm
two exponentials at the 9 T root: 0.2055, 0.7945
van der Pauw root at 0 T 10.001 mohm
van der Pauw root at 9 T 11.502 mohm
root error at 9 T 0.014 %
root error, Hall ratio 2: coarse mesh -0.047 %
root error, Hall ratio 2: fine mesh -0.012 %
current pattern change, 0 to 9 T 0.026 %
current pattern change, 0 to Hall ratio 2 0.105 %
potential change (over rho), 0 to Hall ratio 2 145 %
diagonal resistance at 0 T 4.3043, at 9 T 7.2000 mohm
Hall sheet resistance from diagonal -2.2501 mohm
half plane R1, R2 by path integral 0.8168, 5.8914 mohm
inner probe, Hall ratio 2: R1/rho changes by 69 %
hole of radius 2.0 mm: root error at 0 T 78.3 %
hole: pattern change, 0 to Hall ratio 2 2.18 %
30 % wedge: pattern change, 0 to Hall ratio 2 16 %
5 % wedge: error of the 9 T to 0 T ratio 0.395 %
wide contacts on this mesh, Hall ratio +2, -2: root shift from zero field 1.0, 7.4 %
example contact length, mean 1.00 mm
example contacts on this mesh: root error at 0 T -0.56 %
example contacts on this mesh: root error at +9 T, -9 T -0.22, -0.83 %
effective mean free path at 0 T, from film resistivity 329 nm
cyclotron radius at 9 T 995 nm
cyclotron frequency times scattering time 0.33
Landau oscillation damping factor, scattering only 7.4e-05
weak localization, relative size 1.4e-07
self-field at 10 mA 6.3 uT
heating scale at 10 mA 1.15 uW
ALL CHECKS PASSED
```
